\section*{The Uniform Phason Gap of a Commensurately Locked Modulation}

\section{Result and conventions}

A modulated crystal carries a wave of atomic displacements with amplitude $A>0$ and phase $\phi$. Changing $\phi$ shifts the wave relative to the underlying lattice. When the wave has locked to the lattice, small uniform oscillations of the phase have the frequency
\begin{equation}
\Omega^2=\frac{n^2|V|A^{n-2}}{m}.
\label{eq:gap}
\end{equation}
Here $n\geq2$ is an integer, and $V$ and $m$ are defined by the lock-in energy and the phase kinetic energy of one block of crystal,
\begin{equation}
E_{\rm lock}=VA^n\cos(n\phi),\qquad
E_{\rm kin}=\tfrac12 mA^2\dot\phi^2 .
\label{eq:given}
\end{equation}
Both energies must refer to the same block. The algebra uses atomic units, so $\hbar=1$ and $\Omega$ is also the gap energy.

Equation \eqref{eq:gap} holds for small, undamped oscillations about a uniform locked state, with $A$ the equilibrium amplitude in the presence of the lock-in energy.

The value of $m$ depends on how $A$ is defined. Suppose that site $j$ has mass $M$ and displacement $u_j=A\cos(qj+\phi)$. At fixed $A$ its kinetic energy is $MA^2\dot\phi^2\sin^2(qj+\phi)/2$. If $2q$ is not a multiple of $2\pi$, the average of $\sin^2$ over a commensurate period is $1/2$. The energy per site is then $MA^2\dot\phi^2/4$, which gives $m=M/2$ for a one-site block.

\section{The locked phases and their oscillation}

Let $f(A)$ be the part of the energy that does not depend on the phase. The potential energy per block is
\begin{equation}
F(A,\phi)=f(A)+VA^n\cos(n\phi).
\label{eq:F}
\end{equation}
Its first two phase derivatives are
\begin{align}
F_\phi&=-nVA^n\sin(n\phi),\label{eq:first}\\
F_{\phi\phi}&=-n^2VA^n\cos(n\phi).\label{eq:second}
\end{align}
A stationary phase $\phi_s$ needs $\sin(n\phi_s)=0$, so $\cos(n\phi_s)=\pm1$. A minimum needs $F_{\phi\phi}>0$, which selects
\begin{equation}
\cos(n\phi_s)=-\operatorname{sgn}V .
\label{eq:minimum}
\end{equation}
For $V<0$ the minima are at even multiples of $\pi/n$, and for $V>0$ at odd multiples. Either sign gives $n$ equivalent phases in a full turn, spaced by $2\pi/n$. Inserting \eqref{eq:minimum} in \eqref{eq:second} gives the curvature $n^2|V|A^n$; this is where the absolute value originates.

The amplitude can also move. Write the order parameter as $\eta=Ae^{i\phi}$ and give its two components the same inertia $m$. Since $\dot\eta=(\dot A+iA\dot\phi)e^{i\phi}$, the Lagrangian is
\begin{equation}
L=\tfrac12m\left(\dot A^2+A^2\dot\phi^2\right)-F(A,\phi).
\label{eq:L}
\end{equation}
The equations of motion are
\begin{align}
\frac{d}{dt}\left(mA^2\dot\phi\right)&=nVA^n\sin(n\phi),\label{eq:phase}\\
m\ddot A&=mA\dot\phi^2-F_A .\label{eq:amp}
\end{align}
Now set $\phi=\phi_s+\delta$ and $A=A_0+\alpha$, where $F_A=0$ at $(A_0,\phi_s)$. The mixed derivative,
\begin{equation}
F_{A\phi}=-n^2VA^{n-1}\sin(n\phi),
\label{eq:mixed}
\end{equation}
vanishes at $\phi_s$. The term $mA\dot\phi^2$ in \eqref{eq:amp} is of second order, and so is the product $\dot\alpha\dot\delta$ from the left side of \eqref{eq:phase}. To first order the amplitude therefore obeys $m\ddot\alpha=-F_{AA}\alpha$, independently of the phase. Stability requires $F_{AA}>0$.

For the phase, $\sin(n\phi_s)=0$ gives
\begin{equation}
\sin(n\phi_s+n\delta)=\cos(n\phi_s)\sin(n\delta)
=-\operatorname{sgn}(V)\sin(n\delta).
\label{eq:sine}
\end{equation}
With $A$ held at $A_0$, from here on written $A$, equation \eqref{eq:phase} becomes
\begin{equation}
mA^2\ddot\delta=-n|V|A^n\sin(n\delta).
\label{eq:pendulum}
\end{equation}
For $n|\delta|\ll1$, $\sin(n\delta)\simeq n\delta$. Dividing by $mA^2$ leaves
\begin{equation}
\ddot\delta+\frac{n^2|V|A^{n-2}}{m}\,\delta=0,
\label{eq:harmonic}
\end{equation}
which proves \eqref{eq:gap}. One factor $n$ comes from the force and the other from expanding the sine. The inertia $mA^2$ removes two powers of $A$.

A uniform motion of $N$ blocks has inertia $NmA^2$ and potential $NVA^n\cos(n\phi)$. The factor $N$ cancels, so the harmonic gap does not depend on the size of the crystal.

\section{Why the equilibrium amplitude is needed}

The same frequency can be sought from the curvature of $F$ along a straight tangent in the plane of $\eta$. Move a distance $s$ along the tangent from the point $(A,\phi_s)$. Then
\begin{equation}
\sqrt{A^2+s^2}=A+\frac{s^2}{2A}+\cdots,\qquad
\delta=\frac{s}{A}+\cdots .
\label{eq:tangent}
\end{equation}
The radius changes at second order, and this contributes through the radial slope. The energy change is
\begin{equation}
\Delta F=\frac{s^2}{2}\left(\frac{F_A}{A}+\frac{F_{\phi\phi}}{A^2}\right)+\cdots .
\label{eq:cartesian}
\end{equation}
At equilibrium $F_A=0$, and the tangential curvature divided by $m$ is \eqref{eq:gap}. At another amplitude the first term remains, and the point is not a state of rest about which normal modes can be defined.

\section{Dependence on amplitude}

For $n=2$ the gap is $\Omega^2=4|V|/m$, with no explicit dependence on $A$. For $n=4$ the gap $\Omega$ is proportional to $A$, and for $n=6$ to $A^2$, at fixed $V$ and $m$. High-order locking is therefore weak at small amplitude.

A mean-field case makes this definite. Take $f=-aA^2/2+bA^4/4$ with $a,b>0$ and $n>4$. At small $A$ the lock-in term is a higher-order correction to the amplitude equation, so $A^2\simeq a/b$ and $F_{AA}\simeq2a=2bA^2$. If $\Omega_A$ is the amplitude-mode frequency, then to leading order
\begin{equation}
\frac{\Omega^2}{\Omega_A^2}\simeq
\frac{n^2|V|A^{n-2}}{2bA^2}=\frac{n^2|V|}{2b}A^{n-4}.
\label{eq:ratio}
\end{equation}
The ratio tends to zero with $A$: both modes soften, but the phason softens faster. This limit presumes that the state remains locked.

\section{Phase waves and the loss of locking}

Let a slow variation of the phase cost $KA^2|\nabla\phi|^2/2$ per block, with $A$ fixed. The equation of motion gains the restoring term $-KA^2\nabla^2\delta$ on its left side:
\begin{equation}
mA^2\ddot\delta-KA^2\nabla^2\delta+n^2|V|A^n\delta=0.
\label{eq:wave}
\end{equation}
For a wave of wave number $k$, $\nabla^2\delta=-k^2\delta$, hence
\begin{equation}
\Omega_k^2=\Omega^2+\frac{K}{m}k^2 .
\label{eq:dispersion}
\end{equation}
For $K>0$ the uniform mode is the bottom of this branch.

Symmetry may also allow an energy $-\sigma A^2\partial_x\phi$, with $\sigma>0$, which favours a steady advance of the phase. At fixed $A$ it is a total derivative and leaves \eqref{eq:wave} unchanged. It can nevertheless make phase walls favourable. Across one wall the phase advances by $2\pi/n$. Measured from the minimum, the lock-in energy is
\begin{equation}
U=|V|A^n[1-\cos(n\delta)]=2|V|A^n\sin^2(n\delta/2).
\label{eq:U}
\end{equation}
Completing the square gives $KA^2\delta'^2/2+U\geq\sqrt{2KA^2U}\,\delta'$, with equality for the wall of lowest energy. The energy per block, integrated over $x$ and taken before the $\sigma$ term is added, is given below; dividing it by the block length along $x$ gives the wall energy per column of blocks:
\begin{align}
E_w&=2\sqrt{K|V|}\,A^{(n+2)/2}\int_0^{2\pi/n}\sin(n\delta/2)\,d\delta\nonumber\\
&=\frac8n\sqrt{K|V|}\,A^{(n+2)/2}.
\label{eq:wall}
\end{align}
The $\sigma$ term lowers this by $2\pi\sigma A^2/n$. An isolated wall costs energy if
\begin{equation}
\sigma<\frac4\pi\sqrt{K|V|A^{n-2}}
=\frac{4}{\pi n}\sqrt{Km}\,\Omega .
\label{eq:threshold}
\end{equation}
Beyond this value walls enter and the uniform state is no longer the ground state. The gap of the uniform state is still finite at the threshold. In the continuum model, a periodic array of walls can be translated as a whole at no cost in energy. Its sliding mode has zero frequency, and \eqref{eq:gap} does not apply to it.

\section{Finite swings and quantum motion}

With $\theta=n\delta$, equation \eqref{eq:pendulum} is $\ddot\theta=-\Omega^2\sin\theta$. Insert $\theta=\theta_0\cos\omega t$ and keep the cubic term of the sine. Since $\cos^3x=(3\cos x+\cos3x)/4$, the terms in $\cos\omega t$ give
\begin{equation}
\omega^2=\Omega^2\left(1-\frac{\theta_0^2}{8}\right),\qquad
\omega\simeq\Omega\left(1-\frac{n^2\delta_0^2}{16}\right),
\label{eq:swing}
\end{equation}
where $\delta_0=\theta_0/n$ is the largest phase displacement. The third harmonic that is generated affects $\omega$ at the next order only.

In quantum mechanics, let $N$ blocks move rigidly together, with $I=mA^2$ and $D=|V|A^n$. The leading anharmonic energy is $-NDn^4\delta^4/24$. In the two lowest oscillator states $\langle\delta^4\rangle$ equals $3/4$ and $15/4$ times $(NI\Omega)^{-2}$, a difference of 3 in these units. First-order perturbation theory, with $I\Omega^2=n^2D$, gives
\begin{align}
E_1-E_0&\simeq\Omega-\frac{NDn^4}{24}\,\frac{3}{N^2I^2\Omega^2}\nonumber\\
&=\Omega-\frac{n^2}{8NI}.
\label{eq:quantum}
\end{align}
This neglects tunnelling between wells. The correction falls as $1/N$.

\section{A sixfold example}

The following model of a crystal with a tripled period has round parameters chosen for illustration. It does not represent a particular compound. A tripled period alone would allow a term with $n=3$; we suppose that a symmetry of the crystal reverses the sign of $\eta$ and so forbids it, which leaves six as the lowest order. Take $n=6$, $V=1.6$ eV/\AA$^6$, and
\begin{equation}
f(A)=-\frac a2A^2+\frac b4A^4+\frac c6A^6,
\label{eq:f}
\end{equation}
with $a=4.5$ eV/\AA$^2$, $b=50$ eV/\AA$^4$ and $c=60$ eV/\AA$^6$. The block has $m=500$ u and a volume of 500 \AA$^3$.

At a lock-in minimum the last term of \eqref{eq:F} is $-|V|A^6$. Setting $F_A/A=0$ gives
\begin{equation}
-a+bA^2+(c-6|V|)A^4=0,
\label{eq:Aeq}
\end{equation}
where $c-6|V|=50.4$ eV/\AA$^6$. The positive root is
\begin{equation}
A^2=\frac{-50+\sqrt{50^2+4(50.4)(4.5)}}{2(50.4)}=0.08305\ \text{\AA}^2,
\label{eq:Anum}
\end{equation}
or $A=0.2882$ \AA. With $\hbar=1$ the mass is $m=119613$ eV$^{-1}$\AA$^{-2}$, so
\begin{align}
\Omega^2&=\frac{36(1.6)(0.08305)^2}{119613}\ \text{eV}^2
=3.32\times10^{-6}\ \text{eV}^2,\nonumber\\
\Omega&=0.00182\ \text{eV},
\label{eq:number}
\end{align}
which corresponds to 0.441 THz. As a test, Newton's equations were integrated with amplitude and phase both free, from a phase displacement of 0.002 rad. The measured frequency gave 0.0018224 eV, equal to the formula in all printed digits. The amplitude mode lies higher, at 0.0090 eV.

Had the amplitude been computed without the lock-in term, it would have been 0.2863 \AA, and the gap would have come out 1.3\% too low. The lock-in energy at its minimum favours a larger $A$.

At fixed $A$ the barrier between neighbouring phases is $2|V|A^6=0.00183$ eV per block; letting the amplitude relax on the way lowers it slightly. At 80 K, $k_BT=0.00689$ eV, almost four times as much. A single block would not stay locked at this temperature; the gradient energy, which ties the blocks together, has to be considered. Quantum corrections to a single block are also large. With $I=9934$ eV$^{-1}$, the leading shift in \eqref{eq:quantum} for $N=1$ is $36/(8\times9934)=0.00045$ eV, a quarter of the gap. For 100 blocks moving together at fixed $A$, diagonalization gives a shift of only $-0.25\%$. A classical swing of 0.1 rad at fixed $A$ lowers the frequency by 2.25\%, in agreement with $0.6^2/16$ from \eqref{eq:swing}. If the amplitude is free to respond, the same swing lowers it by 2.5\%.

\section{Thermal fluctuations and damping}

Short-wave phase motion blurs the lock-in potential felt by the uniform mode. For Gaussian fluctuations of zero mean,
\begin{equation}
\langle\cos(n\delta)\rangle=e^{-n^2\langle\delta^2\rangle/2}.
\label{eq:gauss}
\end{equation}
Replacing the curvature by its average gives the estimate
\begin{equation}
\Omega_T^2=\Omega^2e^{-n^2\langle\delta^2\rangle/2}.
\label{eq:soft}
\end{equation}
An oscillator of inertia $I$ and frequency $\omega$ has variance $\coth(\omega/2k_BT)/(2I\omega)$. One phase mode per block fills a sphere of radius $q_c=(6\pi^2/v)^{1/3}$, where $v$ is the block volume. Averaging over this sphere, with $u=k/q_c$, gives
\begin{equation}
\langle\delta^2\rangle=\int_0^1 3u^2
\frac{\coth(\omega_u/2k_BT)}{2I\omega_u}\,du,\quad
\omega_u^2=\Omega_T^2+\frac Km q_c^2u^2 .
\label{eq:variance}
\end{equation}
Equations \eqref{eq:soft} and \eqref{eq:variance} are solved together, because the softened gap itself enters the variance.

With $K=50$ eV, $q_c=0.491$ \AA$^{-1}$. Zero-point motion alone lowers the gap by 6\%. At 80 K the variance is 0.0173 rad$^2$, an rms phase of 0.13 rad, well below the spacing of 1.05 rad between minima. Within this estimate the coupled blocks thus remain near one minimum. The curvature is multiplied by $e^{-18(0.0173)}=0.73$, and the gap falls to 0.00156 eV, 14\% below the harmonic value. These numbers depend on how the short waves are treated: classical phase modes on a simple cubic lattice of blocks, with the same $K$, give a factor of 0.68 and a gap about 17\% below the harmonic value.

This estimate holds $A$ fixed and treats $V$ as a bare energy. If $V$ is a free-energy coefficient fitted at the working temperature, the reduction is already contained in it and must not be applied twice. Amplitude fluctuations are omitted. Computed with the same $K$ and cutoff, their relative rms size is 7.9\% at 80 K. At fixed mean $A$ they would multiply $\langle A^6\rangle$ by about $1+15(0.079)^2=1.09$, which acts against the phase softening. The mean amplitude also falls, however, and this undoes most of the gain. Classical sampling on the cubic lattice with $A$ free gives a mean $A$ 1.2\% lower and $\langle A^6\rangle$ only 1.6\% above its value at rest. The gap estimated from the averaged curvature and inertia is then about 16\% below the harmonic value, instead of 17\%. The 14\% is therefore a measure of one effect and not the complete thermal correction.

Damping adds $\Gamma\dot\delta$ to \eqref{eq:harmonic}. With $\delta\propto e^{\lambda t}$,
\begin{equation}
\lambda=-\frac\Gamma2\pm i\sqrt{\Omega^2-\frac{\Gamma^2}{4}} .
\label{eq:damping}
\end{equation}
For $\Gamma=0.001$ eV the oscillation energy is 0.00175 eV, lower than $\Omega$ by 3.8\%. For $\Gamma>2\Omega=0.00364$ eV the phase relaxes without oscillating. The lock-in curvature is then still present, but there is no oscillation at $\Omega$.

The example at 80 K lies far below the transition of its own model: with all coefficients held fixed, classical sampling of amplitude and phase on the cubic lattice still shows about three quarters of the order at 600 K. For a real crystal the coefficients $V$, $K$ and $\Gamma$ must be determined for the compound in question. A rigid phase and negligible damping are two assumptions that can fail in a warm crystal. For the present parameters, dropping them one at a time lowers the oscillation energy by 14\% and 4\%; close to a soft-mode transition the damping can matter far more, since $\Omega$ falls while $\Gamma$ need not. Pinning by defects is outside the model and has not been sized. The values used here are collected in the numerical output.

\section*{Computed results}
\begin{verbatim}
lock-in order n: 6
lock-in coefficient V: 1.6 eV/angstrom^6
isotropic coefficient a: 4.5 eV/angstrom^2
isotropic coefficient b: 50 eV/angstrom^4
isotropic coefficient c: 60 eV/angstrom^6
block mass m: 500 u
block mass m with hbar = 1: 119613 1/(eV angstrom^2)
block volume: 500 angstrom^3
gradient coefficient K: 50 eV
temperature: 80 K
thermal energy kT: 0.006894 eV
equilibrium amplitude A: 0.28818 angstrom
phase of the first minimum: 0.5236 rad
lock-in barrier 2|V|A^n per block: 0.001833 eV
phase curvature n^2|V|A^n: 0.03299 eV
phase inertia m A^2 with hbar = 1: 9933.6 1/eV
gap squared: 3.321e-06 eV^2
phason gap: 0.0018224 eV
phason gap as frequency: 0.4407 THz
gap from the Newtonian trajectory: 0.0018224 eV
amplitude-mode energy: 0.009003 eV
amplitude without lock-in: 0.28626 angstrom
gap change if that amplitude is used: -1.33 %
finite swing: 0.1 rad
gap change from finite swing: -2.25 %
blocks in the quantum rotor: 100
gap change of that rotor: -0.249 %
wavelength of the test phase wave: 100 angstrom
energy of a phason at that wavelength: 0.00223 eV
cutoff wave number: 0.4911 1/angstrom
phase variance at 0 K: 0.00709 rad^2
gap with zero-point fluctuations: 0.00171 eV
gap change at 0 K: -6.18 %
phase variance at 80 K: 0.0173 rad^2
lock-in reduction factor at 80 K: 0.732
gap with fluctuations at 80 K: 0.00156 eV
gap change at 80 K: -14.4 %
relative rms amplitude fluctuation at 80 K: 7.91 %
damping hbar Gamma: 0.001 eV
oscillation energy with damping: 0.001752 eV
gap change from damping: -3.84 %
overdamping threshold 2 Omega: 0.003645 eV
\end{verbatim}
